# Comment on a Beam Calculation of Film Stress from Wafer Bow: a program that tests the result

```python
"""
Film stress from wafer bow on (100) silicon. The wafer normal is taken as
[001], so that [100] and [110] lie in the wafer plane.
Result under test: for an equibiaxial film stress sigma,
    sigma = M hs^2 kappa / (6 hf),  M = 1/(s11+s12),
while the beam form with E100 = 1/s11 returns (1-nu) sigma,
nu = -s12/s11, which is about 28 percent too low.
Symbols: hs, hf wafer and film thickness; kappa curvature change, positive
when concave on the film side; C11, C12, C44 cubic stiffnesses; s11, s12, s44
compliances; Q in-plane stiffness at zero normal stress; R wafer radius.
SI units are used inside the program.
"""
import numpy as np
import sympy as sp
from scipy.constants import g as gravity

GPa, MPa, um, mm = 1e9, 1e6, 1e-6, 1e-3

# Inputs: rough typical material values, chosen geometry, bow and limit
C11, C12, C44 = 166*GPa, 64*GPa, 80*GPa
film_C11, film_C12, film_C13, film_C33 = 400*GPa, 140*GPa, 105*GPa, 385*GPa
density = 2330.0
hs, hf, R = 725*um, 1*um, 100*mm
bow = 90*um
stress_limit = 250*MPa
thickness_tolerance = 20*um
doping_shift_C11, doping_shift_C12 = -2*GPa, 1*GPa
modulus_slope = -70e-6
T_cold, T_hot = 25.0, 400.0


def close(a, b, rel):
    return abs(a - b) <= rel*abs(b)


# Derived formulas
s11 = (C11 + C12)/((C11 - C12)*(C11 + 2*C12))
s12 = -C12/((C11 - C12)*(C11 + 2*C12))
s44 = 1/C44
E100 = 1/s11
nu = C12/(C11 + C12)
M = C11 + C12 - 2*C12**2/C11

# Test: full elastic tensor rotated about the wafer normal
delta = np.eye(3)
four = np.zeros((3, 3, 3, 3))
for i in range(3):
    four[i, i, i, i] = 1
tensor = (C12*np.einsum('ij,kl->ijkl', delta, delta)
          + C44*(np.einsum('ik,jl->ijkl', delta, delta)
                 + np.einsum('il,jk->ijkl', delta, delta))
          + (C11 - C12 - 2*C44)*four)
pairs = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def stiffness_matrix(angle):
    c, s = np.cos(angle), np.sin(angle)
    rot = np.array([[c, s, 0], [-s, c, 0], [0, 0, 1]])
    turned = np.einsum('ia,jb,kc,ld,abcd->ijkl', rot, rot, rot, rot, tensor)
    return np.array([[turned[p + q] for q in pairs] for p in pairs])


directional = {}
for degrees in (0, 15, 22.5, 45):
    S = np.linalg.inv(stiffness_matrix(np.radians(degrees)))
    E_dir, nu_dir = 1/S[0, 0], -S[0, 1]/S[0, 0]
    directional[degrees] = (E_dir, nu_dir)
    strain = S @ np.array([1, 1, 0, 0, 0, 0])
    assert close(1/strain[0], M, 1e-10) and close(1/strain[1], M, 1e-10)
    assert abs(strain[5])*M < 1e-10
    assert close(E_dir/(1 - nu_dir), M, 1e-10)
assert close(directional[0][0], E100, 1e-10)
assert close(directional[0][1], nu, 1e-10)
E110, nu110 = directional[45]
assert E110 > 1.2*E100

# In-plane stiffness of the wafer by eliminating the normal strain
C6 = stiffness_matrix(0.0)
keep, drop = [0, 1, 5], [2, 3, 4]
Q = (C6[np.ix_(keep, keep)] - C6[np.ix_(keep, drop)]
     @ np.linalg.solve(C6[np.ix_(drop, drop)], C6[np.ix_(drop, keep)]))

# In-plane stiffness of the c-axis textured film
f11 = film_C11 - film_C13**2/film_C33
f12 = film_C12 - film_C13**2/film_C33
Qf = np.array([[f11, f12, 0], [f12, f11, 0], [0, 0, (f11 - f12)/2]])
M_film = f11 + f12


def two_layer_plate(flat_stress, film_thickness):
    """Force and moment balance of wafer plus film; flat_stress is the film
    stress on a rigid flat wafer. Returns curvatures and mean film stress."""
    A, b = np.zeros((6, 6)), np.zeros(6)
    nodes, weights = np.polynomial.legendre.leggauss(3)
    layers = [(-hs/2, hs/2, Q, np.zeros(3)),
              (hs/2, hs/2 + film_thickness, Qf, np.array(flat_stress))]
    for low, high, stiff, start in layers:
        for x, w in zip(nodes, weights):
            z = (low + high)/2 + x*(high - low)/2
            dz = w*(high - low)/2
            # unknown bending strain is kappa*hs, for good conditioning
            B = np.hstack([np.eye(3), -z/hs*np.eye(3)])
            A += dz*B.T @ stiff @ B
            b -= dz*B.T @ start
    sol = np.linalg.solve(A, b)
    curvature = sol[3:]/hs
    middle = hs/2 + film_thickness/2
    mean = np.array(flat_stress) + Qf @ (sol[:3] - middle*curvature)
    return curvature, mean


def mean_factor(t, m):
    return (1 + m*t**3)/(1 + t)


def flat_factor(t, m):
    return (1 + 4*m*t + 6*m*t**2 + 4*m*t**3 + m**2*t**4)/(1 + t)


m = M_film/M
for thickness in (0.2*um, 1*um, 50*um):
    t = thickness/hs
    k, mean = two_layer_plate([300*MPa, 300*MPa, 0], thickness)
    stoney = M*hs**2*k[0]/(6*thickness)
    assert close(k[0], k[1], 1e-8)
    assert close(mean[0], stoney*mean_factor(t, m), 1e-6)
    assert close(300*MPa, stoney*flat_factor(t, m), 1e-6)
    if thickness <= 1*um:
        beam_reading = E100*hs**2*k[0]/(6*thickness)
        # tolerance covers the finite film thickness, of order hf/hs
        assert close(beam_reading/mean[0], 1 - nu, 2*t)

# Uniaxial and unequal film stress: the beam form and its generalization
thin = 0.01*um
for sx, sy in ((300*MPa, 0.0), (300*MPa, 120*MPa)):
    k, mean = two_layer_plate([sx, sy, 0], thin)
    expected = 6*thin*(sx - nu*sy)/(E100*hs**2)
    assert close(k[0], expected, 1e-3)
    if sy == 0:
        assert close(k[1]/k[0], -nu, 1e-3)


def strip_curvature(width, transverse):
    """Cross-section of a long, uniformly bent elastic strip of unit thickness
    along [100]; the film pulls with unit force per length along the strip
    and with 'transverse' across it. Energy minimized over polynomial section displacements."""
    C = C6[:4, :4]/GPa
    half = width/2
    x, w = np.polynomial.legendre.leggauss(8)
    T, Z = [a.ravel() for a in np.meshgrid(x, x/2)]
    W = np.outer(w/2, w*half).ravel()

    def modes(t, z):
        zero, one = np.zeros_like(t), np.ones_like(t)
        cols = [[one, zero, zero, zero], [-z, zero, zero, zero]]
        for a in range(5):
            for b in range(5 - a):
                if a + b == 0:
                    continue
                dy = a*t**max(a - 1, 0)*z**b/half
                dz = b*t**a*z**max(b - 1, 0)
                cols.append([zero, dy, zero, dz])
                cols.append([zero, zero, dz, dy])
        return np.array(cols).transpose(2, 1, 0)

    B = modes(T, Z)
    K = np.einsum('n,nia,ij,njb->ab', W, B, C, B)
    top = modes(x, 0.5*np.ones_like(x))
    load = np.einsum('n,na->a', w*half, top[:, 0] + transverse*top[:, 1])
    return np.linalg.lstsq(K, -load, rcond=1e-12)[0][1]


for width in (0.5, 2.0, 10.0):
    both = strip_curvature(width, 1.0)
    along = strip_curvature(width, 0.0)
    assert close(both, 6/(M/GPa), 1e-6)
    assert close(along, 6/(E100/GPa), 1e-6)

# Worked example
kappa = 2*bow/R**2
stress = M*hs**2*kappa/(6*hf)
stress_beam = E100*hs**2*kappa/(6*hf)
stress_110 = E110*hs**2*kappa/(6*hf)
bow_beam = 3*stress*hf*R**2/(E100*hs**2)
t = hf/hs
k, mean = two_layer_plate([stress*flat_factor(t, m)]*2 + [0], hf)
assert close(k[0]*R**2/2, bow, 1e-6)
assert 0.27 < 1 - stress_beam/stress < 0.29
assert stress_beam < stress_limit < stress

# Quadrature on the unit disc
xr, wr = np.polynomial.legendre.leggauss(14)
r, wr = (xr + 1)/2, wr/2
theta = 2*np.pi*np.arange(32)/32
X = np.outer(r, np.cos(theta)).ravel()
Y = np.outer(r, np.sin(theta)).ravel()
W = np.outer(wr*r, np.full(32, 2*np.pi/32)).ravel()

# Large deflection: membrane energy of a spherical cap, anisotropic disc
E_membrane = 8/(6*s11 + 2*s12 + s44)
zero = np.zeros_like(X)
columns = []
for a in range(6):
    for b in range(6 - a):
        if a + b == 0:
            continue
        dx = a*X**max(a - 1, 0)*Y**b
        dy = b*X**a*Y**max(b - 1, 0)
        columns += [[dx, zero, dy], [zero, dy, dx]]
B = np.array(columns).transpose(2, 1, 0)
cap = np.array([X**2/2, Y**2/2, X*Y]).T
Qn = Q/GPa
K = np.einsum('n,nia,ij,njb->ab', W, B, Qn, B)
rhs = -np.einsum('n,nia,ij,nj->a', W, B, Qn, cap)
coef = np.linalg.lstsq(K, rhs, rcond=1e-12)[0]
left = cap + B @ coef
cap_energy = 0.5*np.einsum('n,ni,ij,nj->', W, left, Qn, left)*GPa
assert close(cap_energy, np.pi*E_membrane/384, 1e-7)


def plate_energy(c):
    bend = np.array([c, c, 0])
    return (np.pi*R**2*0.5*bend @ Q @ bend*hs**3/12
            + cap_energy*hs*R**6*c**4)


step = 1e-3*kappa
force = ((plate_energy(kappa + step) - plate_energy(kappa - step))
         / (2*step)/(np.pi*R**2*hs))
deflection_correction = E_membrane/M*kappa**2*R**4/(16*hs**2)
assert close(force, M*hs**2*kappa/6*(1 + deflection_correction), 1e-6)

# Gravity sag of the edge-supported wafer
load = density*gravity*hs
Q11_mean = (6*Q[0, 0] + 2*Q[0, 1] + 4*Q[2, 2])/8
Q12_mean = (2*Q[0, 0] + 6*Q[0, 1] - 4*Q[2, 2])/8
nu_mean = Q12_mean/Q11_mean
sag = 3*(5 + nu_mean)*load*R**4/(16*M*hs**3)
x, y = sp.symbols('x y')
rr = x**2 + y**2
fourfold = x**4 - 6*x**2*y**2 + y**4
shapes = [sp.expand((1 - rr)*p) for p in
          (sp.Integer(1), rr, rr**2, fourfold, fourfold*rr, fourfold*rr**2)]


def sample(expr):
    return sp.lambdify((x, y), expr, 'numpy')(X, Y) + 0*X


curv = np.array([[sample(sp.diff(f, x, 2)), sample(sp.diff(f, y, 2)),
                  sample(2*sp.diff(f, x, y))] for f in shapes])
curv = curv.transpose(2, 1, 0)
K = np.einsum('n,nia,ij,njb->ab', W, curv, Q*hs**3/12, curv)
work = np.array([np.sum(W*sample(f)) for f in shapes])
amplitude = np.linalg.solve(K, work)*load*R**4
centre = np.array([float(f.subs({x: 0, y: 0})) for f in shapes])
sag_numeric = amplitude @ centre
# the formula averages the stiffness over angle, hence a few percent
assert close(sag, sag_numeric, 0.03)

# Other neglected effects
tolerance_effect = (1 + thickness_tolerance/hs)**2 - 1
D11, D12 = C11 + doping_shift_C11, C12 + doping_shift_C12
doping_effect = (D11 + D12 - 2*D12**2/D11)/M - 1
heat_effect = modulus_slope*(T_hot - T_cold)


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (material values are rough)")
show("Si C11", C11/GPa, "GPa", 0)
show("Si C12", C12/GPa, "GPa", 0)
show("Si C44", C44/GPa, "GPa", 0)
show("AlN C11", film_C11/GPa, "GPa", 0)
show("AlN C12", film_C12/GPa, "GPa", 0)
show("AlN C13", film_C13/GPa, "GPa", 0)
show("AlN C33", film_C33/GPa, "GPa", 0)
show("wafer thickness", hs/um, "um", 0)
show("film thickness", hf/um, "um", 1)
show("wafer radius", R/mm, "mm", 0)
show("bow change", bow/um, "um", 0)
show("chosen stress limit", stress_limit/MPa, "MPa", 0)
print("MODULI OF SILICON")
show("s11", s11*1e12, "1/TPa", 3)
show("s12", s12*1e12, "1/TPa", 3)
show("E along [100]", E100/GPa, "GPa")
show("nu along [100]", nu, "", 4)
show("E along [110]", E110/GPa, "GPa")
show("nu along [110]", nu110, "", 4)
show("biaxial modulus M", M/GPa, "GPa")
print("STRESS FROM BOW")
show("curvature", kappa, "1/m", 4)
show("radius of curvature", 1/kappa, "m")
show("stress, biaxial form", stress/MPa, "MPa")
show("stress, beam form E100", stress_beam/MPa, "MPa")
show("stress, beam form E110", stress_110/MPa, "MPa")
show("error with E100", 100*(stress_beam/stress - 1), "%")
show("error with E110", 100*(stress_110/stress - 1), "%")
show("factor to repair E100 result", stress/stress_beam, "", 3)
show("bow predicted by beam form", bow_beam/um, "um")
print("NEGLECTED EFFECTS")
show("AlN biaxial modulus", M_film/GPa, "GPa")
show("mean film stress correction", 100*(mean_factor(t, m) - 1), "%", 2)
show("flat-wafer stress correction", 100*(flat_factor(t, m) - 1), "%", 2)
show("membrane modulus E_m", E_membrane/GPa, "GPa")
show("large-deflection correction at given mean curvature", 100*deflection_correction, "%", 2)
show("Si density, rough", density, "kg/m3", 0)
show("nu from angle-averaged stiffnesses", nu_mean, "", 3)
show("gravity sag, formula", sag/um, "um")
show("gravity sag, numerical", sag_numeric/um, "um")
show("sag / bow change", 100*sag/bow, "%")
show("thickness tolerance", thickness_tolerance/um, "um", 0)
show("stress change if thicker by it", 100*tolerance_effect, "%")
show("doping shift of C11, rough", doping_shift_C11/GPa, "GPa", 0)
show("doping shift of C12, rough", doping_shift_C12/GPa, "GPa", 0)
show("change of M by doping", 100*doping_effect, "%")
show("slope of M, rough", modulus_slope*1e6, "ppm/K", 0)
show("hot measurement at", T_hot, "deg C", 0)
show("reference temperature", T_cold, "deg C", 0)
show("change of M when hot", 100*heat_effect, "%")
print("every check passed")
```

Printed output:

```
INPUTS (material values are rough)
Si C11: 166 GPa
Si C12: 64 GPa
Si C44: 80 GPa
AlN C11: 400 GPa
AlN C12: 140 GPa
AlN C13: 105 GPa
AlN C33: 385 GPa
wafer thickness: 725 um
film thickness: 1.0 um
wafer radius: 100 mm
bow change: 90 um
chosen stress limit: 250 MPa
MODULI OF SILICON
s11: 7.670 1/TPa
s12: -2.134 1/TPa
E along [100]: 130.4 GPa
nu along [100]: 0.2783
E along [110]: 169.7 GPa
nu along [110]: 0.0606
biaxial modulus M: 180.7 GPa
STRESS FROM BOW
curvature: 0.0180 1/m
radius of curvature: 55.6 m
stress, biaxial form: 284.9 MPa
stress, beam form E100: 205.6 MPa
stress, beam form E110: 267.6 MPa
error with E100: -27.8 %
error with E110: -6.1 %
factor to repair E100 result: 1.386
bow predicted by beam form: 124.7 um
NEGLECTED EFFECTS
AlN biaxial modulus: 482.7 GPa
mean film stress correction: -0.14 %
flat-wafer stress correction: 1.34 %
membrane modulus E_m: 147.5 GPa
large-deflection correction at given mean curvature: 0.31 %
Si density, rough: 2330 kg/m3
nu from angle-averaged stiffnesses: 0.159
gravity sag, formula: 23.3 um
gravity sag, numerical: 23.3 um
sag / bow change: 25.9 %
thickness tolerance: 20 um
stress change if thicker by it: 5.6 %
doping shift of C11, rough: -2 GPa
doping shift of C12, rough: 1 GPa
change of M by doping: -1.8 %
slope of M, rough: -70 ppm/K
hot measurement at: 400 deg C
reference temperature: 25 deg C
change of M when hot: -2.6 %
every check passed
```
